# Why correct exciton energies can accompany wrong oscillator strengths: test program

```python
"""
RESULT UNDER TEST
Exciton energies are independent of Bloch phases. The exciton dipole
D = sum_k conj(A_k) x_k is phase independent only when the amplitudes A_k and
the interband dipoles x_k use the same Bloch states. With dipoles of a separate
run, whose phases are random, the mean of |D|^2 is sum_k |A_k x_k|^2.
Overlaps between the two sets of states repair the dipoles.

SYMBOLS  k: in-plane wavevector (1/nm); c, v: conduction and valence states;
W: screened attraction; L: side of the periodic square (nm);
f = 2 m0 E |D|^2 / hbar^2: oscillator strength, one spin copy.
Model: two-band k.p quantum well, rough inputs for cubic GaN. The hole mass 0.8
is typical of heavy holes along the growth axis. In the plane of a (001) well,
where the exciton moves, the mass is nearer 0.3, which lowers the binding and
the strength.
Energies are in eV and lengths in nm.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.sparse.linalg import eigsh
from scipy.special import erfcx

rng = np.random.default_rng(7)
HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # hbar^2/(2 m0), eV nm^2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9     # e^2/(4 pi eps0), eV nm
EDGE, ME, MH, KANE = 3.5, 0.2, 0.8, 16.0
EPS, EPS_FAST, WIDTH, CELL = 9.5, 5.4, 3.0, 0.45
SPIN_ORBIT, PHONON, TEMP = 0.015, 0.09, 300.0      # rough comparison values

# Constant that corrects a square-lattice sum of 1/q with q = 0 left out
beta_half = (mp.zeta(0.5, 0.25) - mp.zeta(0.5, 0.75)) / 2
LATTICE = float(-4 * mp.zeta(0.5) * beta_half)
MEAN_SEP = WIDTH * (1 / 3 - 5 / (4 * np.pi**2))    # mean |z - z'| in the well


def form_factor(x):
    """Coulomb form factor of the lowest infinite-well state, x = q * width."""
    p = 4 * np.pi**2 + x**2
    return (3 * x + 8 * np.pi**2 / x
            - 32 * np.pi**4 * (1 - np.exp(-x)) / (x**2 * p)) / p


def grid(L, M):
    m = np.arange(-M, M + 1)
    a, b = np.meshgrid(m, m, indexing="ij")
    keep = a**2 + b**2 <= M**2
    return 2 * np.pi / L * np.column_stack([a[keep], b[keep]])


def bands(k, kane=KANE, mh=MH, copies=1):
    """Band Hamiltonian and its derivative with respect to kx."""
    p = np.sqrt(HB * kane / 2)
    ac = HB * (1 / ME - kane / (2 * EDGE))
    av = HB * (1 / mh - kane / (2 * EDGE))
    kx, ky = k.T
    h = np.zeros((len(k), 2, 2), complex)
    dh = np.zeros_like(h)
    h[:, 0, 0] = EDGE + ac * (kx**2 + ky**2)
    h[:, 1, 1] = -av * (kx**2 + ky**2)
    h[:, 0, 1] = p * (kx - 1j * ky)
    h[:, 1, 0] = p * (kx + 1j * ky)
    dh[:, 0, 0], dh[:, 1, 1] = 2 * ac * kx, -2 * av * kx
    dh[:, 0, 1] = dh[:, 1, 0] = p
    if copies > 1:
        one = np.eye(copies)[None]
        h, dh = np.kron(h, one), np.kron(dh, one)
    return h, dh


def solver_states(h):
    e, u = np.linalg.eigh(h)
    return e[:, 1] - e[:, 0], u[:, :, 1:], u[:, :, :1]


def projectors(h):
    e = np.linalg.eigvalsh(h)
    gap = e[:, -1] - e[:, 0]
    one = np.eye(h.shape[1])
    pc = (h - e[:, 0, None, None] * one) / gap[:, None, None]
    return gap, pc, one - pc


def restarted(p, copies=1):
    """Band states reached from random start vectors: arbitrary phases."""
    shape = (len(p), p.shape[1], copies)
    y = p @ (rng.normal(size=shape) + 1j * rng.normal(size=shape))
    if copies == 1:
        return y / np.linalg.norm(y, axis=1, keepdims=True)
    u, _, w = np.linalg.svd(y, full_matrices=False)
    return u @ w


def between(c, op, v):
    return c.conj().transpose(0, 2, 1) @ op @ v


def dipoles(dh, gap, c, v):
    return between(c, dh, v) / (1j * gap[:, None, None])


def attraction(k, L, eps=EPS):
    q = np.hypot(k[:, None, 0] - k[None, :, 0], k[:, None, 1] - k[None, :, 1])
    np.fill_diagonal(q, 1.0)
    w = form_factor(q * WIDTH) / q
    np.fill_diagonal(w, LATTICE * L / (2 * np.pi) - MEAN_SEP)
    return 2 * np.pi * COUL / eps * w / L**2


def exciton_matrix(w, gap, c, v):
    def overlaps(u):
        n, dim, nb = u.shape
        flat = u.transpose(0, 2, 1).reshape(n * nb, dim)
        return (flat.conj() @ flat.T).reshape(n, nb, n, nb)
    oc, ov = overlaps(c), overlaps(v)
    size = len(gap) * c.shape[2] * v.shape[2]
    h = -np.einsum("kp,kcpd,kvpw->kcvpdw", w, oc, ov.conj())
    h = h.reshape(size, size)
    h[np.diag_indices(size)] += np.repeat(gap, size // len(gap))
    return h


def lowest(L, M, eps=EPS, kane=KANE, mh=MH):
    k = grid(L, M)
    h, dh = bands(k, kane, mh)
    gap, c, v = solver_states(h)
    mat = exciton_matrix(attraction(k, L, eps), gap, c, v)
    v0 = rng.normal(size=len(k)) + 1j * rng.normal(size=len(k))
    e, a = eigsh(mat, k=1, which="SA", v0=v0, ncv=40, tol=1e-8)
    x = dipoles(dh, gap, c, v).ravel()
    a = a[:, 0]
    return dict(E=e[0], D2=abs(np.vdot(a, x))**2,
                I=np.sum(abs(a * x)**2), a=a, c=c, v=v, k=k)


def strength(E, D2, L):
    return E * D2 / (HB * L**2)                    # f per area, 1/nm^2


# ---- Interaction: well average and singular lattice sum -------------------
t, wt = np.polynomial.legendre.leggauss(40)
t, wt = (t + 1) / 2, wt / 2
z1 = t[:, None] * np.ones(40)
z2 = t[:, None] * t[None, :]
sep = (WIDTH * (z1 - z2)).ravel()
prob = (2 * wt[:, None] * wt * z1 * 4 * np.sin(np.pi * z1)**2
        * np.sin(np.pi * z2)**2).ravel()
assert abs(prob.sum() - 1) < 1e-10
assert abs(prob @ sep - MEAN_SEP) < 1e-8
for q in (0.3, 1.0, 4.0):
    assert abs(prob @ np.exp(-q * sep) - form_factor(q * WIDTH)) < 1e-8
step = 0.2
g = step * np.arange(-40, 41)
r = np.hypot(g[:, None], g[None, :]).ravel()
r = r[r > 1e-9]
lattice_sum = step**2 * np.sum(np.exp(-r**2) / r) + LATTICE * step
assert abs(lattice_sum / np.pi**1.5 - 1) < 1e-3

# ---- Band masses and dipoles from finite differences -----------------------
dk = 0.01
e0, e1 = np.linalg.eigvalsh(bands(np.array([[0., 0.], [dk, 0.]]))[0])
assert abs(HB * dk**2 / (e1[1] - e0[1]) / ME - 1) < 1e-3
assert abs(HB * dk**2 / (e0[0] - e1[0]) / MH - 1) < 1e-3
kt = np.array([[0.3, -0.2], [1.1, 0.7], [-2.0, 0.4]])
ht, dht = bands(kt)
gt, ct, vt = solver_states(ht)
vs = solver_states(bands(kt + [1e-5, 0])[0])[2]
fd = abs(between(ct, np.eye(2), vs)).ravel() / 1e-5
assert np.allclose(fd, abs(dipoles(dht, gt, ct, vt)).ravel(), rtol=1e-3)

# ---- Envelope check: k-space exciton against real-space Gaussians ----------
box = 24.0
flat = lowest(box, 22, kane=1e-4)
unit = between(flat["c"], np.array([[0, 1], [1, 0]]), flat["v"]).ravel()
phi0 = abs(np.vdot(flat["a"], unit))**2 / box**2
shift = np.exp(1j * flat["k"][:, 0] * CELL)
phiR = abs(np.vdot(flat["a"], unit * shift))**2 / box**2
mu = ME * MH / (ME + MH)
ex = np.geomspace(0.003, 10, 16)
s2 = ex[:, None] + ex
pot = np.array([[prob @ erfcx(sep * np.sqrt(x)) / np.sqrt(x) for x in row]
                for row in s2])
ham = (HB / mu * 4 * np.pi * np.outer(ex, ex) / s2**2
       - COUL / EPS * np.pi**1.5 * pot)
eg, cg = eigh(ham, np.pi / s2)
real0 = cg[:, 0].sum()**2
realR = (cg[:, 0] @ np.exp(-ex * CELL**2))**2
assert abs((EDGE - flat["E"]) / -eg[0] - 1) < 0.02
assert abs(phi0 / real0 - 1) < 0.06                # finite k cutoff
assert abs((phiR / phi0) / (realR / real0) - 1) < 0.05

# ---- Consistent rephasing, and a calculation without Bloch vectors ---------
Ls = 20.0
ks = grid(Ls, 5)
hs, dhs = bands(ks)
gs, pc, pv = projectors(hs)
ws = attraction(ks, Ls)
runs = []
for _ in range(2):
    c, v = restarted(pc), restarted(pv)
    es, As = eigh(exciton_matrix(ws, gs, c, v))
    runs.append((es, As[:, 0], dipoles(dhs, gs, c, v).ravel()))
assert np.allclose(runs[0][0], runs[1][0], atol=1e-10)
own = [abs(np.vdot(a, x))**2 for _, a, x in runs]
assert abs(own[0] / own[1] - 1) < 1e-8
assert abs(abs(np.vdot(runs[0][1], runs[1][2]))**2 / own[0] - 1) > 0.1
cc = np.einsum("kae,pec->kapc", pc, pc)
vv = np.einsum("pde,keb->pdkb", pv, pv)
sup = -np.einsum("kp,kapc,pdkb->kabpcd", ws, cc, vv)
for i in range(len(ks)):
    sup[i, :, :, i] += gs[i] * np.einsum("ac,db->abcd", pc[i], pv[i])
n4 = 4 * len(ks)
ep, rho = eigh(sup.reshape(n4, n4))
first = np.flatnonzero(ep > 1.0)[0]
xop = (pc @ dhs @ pv / (1j * gs[:, None, None])).ravel()
assert abs(ep[first] - runs[0][0][0]) < 1e-9
assert abs(abs(np.vdot(rho[:, first], xop))**2 / own[0] - 1) < 1e-7

# ---- Degenerate bands need unitary matrices, not phases --------------------
kd = grid(Ls, 3)
wd = attraction(kd, Ls)
h1, d1 = bands(kd)
g1, c1, v1 = solver_states(h1)
a1 = eigh(exciton_matrix(wd, g1, c1, v1))[1][:, 0]
single = abs(np.vdot(a1, dipoles(d1, g1, c1, v1).ravel()))**2
h2, d2 = bands(kd, copies=2)
g2, pc2, pv2 = projectors(h2)
cA, vA, cB, vB = [restarted(p, 2) for p in (pc2, pv2, pc2, pv2)]
a2 = eigh(exciton_matrix(wd, g2, cA, vA))[1][:, :4]
xB2 = dipoles(d2, g2, cB, vB)
Oc, Ov = between(cA, np.eye(4), cB), between(vA, np.eye(4), vB)


def multiplet(x):
    return np.sum(abs(a2.conj().T @ x.ravel())**2)


def phases_only(o):
    d = np.diagonal(o, axis1=1, axis2=2)
    return (d / abs(d))[:, :, None] * np.eye(2)


full_fix = multiplet(Oc @ xB2 @ Ov.conj().transpose(0, 2, 1))
phase_fix = multiplet(phases_only(Oc) @ xB2 @ phases_only(Ov).conj())
assert abs(full_fix / (2 * single) - 1) < 1e-8
assert abs(phase_fix / (2 * single) - 1) > 0.05

# ---- Worked example: all excitons of the well ------------------------------
L, M = 30.0, 18
k = grid(L, M)
h, dh = bands(k)
gap, c, v = solver_states(h)
mat = exciton_matrix(attraction(k, L), gap, c, v)
diagonal = mat.diagonal().real.copy()
E, A = eigh(mat)
x = dipoles(dh, gap, c, v).ravel()
D2 = abs(A.conj().T @ x)**2
terms = abs(A[:, 0] * x)**2
I1 = terms.sum()
_, PC, PV = projectors(h)
NRUN = 2000
XB = np.empty((len(k), NRUN), complex)
for j in range(NRUN):
    cB, vB = restarted(PC), restarted(PV)
    XB[:, j] = dipoles(dh, gap, cB, vB).ravel()
    if j == 0:
        oc = between(c, np.eye(2), cB).ravel()
        ov = between(v, np.eye(2), vB).ravel()
        repaired = oc * XB[:, 0] * ov.conj()
DB2 = abs(A.conj().T @ XB)**2
mean1, std1 = DB2[0].mean(), DB2[0].std()
std_law = np.sqrt(I1**2 - np.sum(terms**2))
assert abs(mean1 / I1 - 1) < 0.10                  # sampling error near 2 %
assert abs(std1 / std_law - 1) < 0.15
signs = rng.choice([-1.0, 1.0], size=(NRUN, len(k)))
sign_mean = np.mean(abs(signs @ (A[:, 0].conj() * x))**2)
assert abs(sign_mean / I1 - 1) < 0.15
fixed = abs(np.vdot(A[:, 0], repaired))**2
assert abs(fixed / D2[0] - 1) < 1e-8
total = np.sum(abs(x)**2)
assert abs(D2.sum() / total - 1) < 1e-9
assert np.allclose(DB2.sum(axis=0), total, rtol=1e-9)
cent = E @ D2 / total
cent_mixed = np.mean(E @ DB2) / total
cent_law = diagonal @ abs(x)**2 / total
assert abs(cent_mixed - cent_law) < 0.1 * abs(cent_law - cent)
dark_list = np.flatnonzero(D2[:6] < 1e-8 * D2[0])
assert len(dark_list) > 0
dark = dark_list[0]
moved = abs(np.vdot(A[:, 0], x * np.exp(1j * k[:, 0] * CELL)))**2

# ---- Mesh dependence, cutoff and neglected effects -------------------------
small, large = lowest(20.0, 12), lowest(40.0, 24)
cut = lowest(L, 23)
fast, light = lowest(L, M, eps=EPS_FAST), lowest(L, M, mh=0.4)
f1 = strength(E[0], D2[0], L)
fs = strength(small["E"], small["D2"], 20.0)
fl = strength(large["E"], large["D2"], 40.0)
fcut = strength(cut["E"], cut["D2"], L)
assert abs(fs / fl - 1) < 0.06 and abs(f1 / fl - 1) < 0.03
assert abs(small["I"] / large["I"] - 1) < 0.06
assert abs(fcut / f1 - 1) < 0.06
bind = EDGE - E[0]
decay = np.sqrt(HB / (mu * bind))
q_light = np.sqrt(EPS_FAST) * E[0] * sc.e / (sc.hbar * sc.c) * 1e-9
exchange = 2 * 2 * np.pi * COUL / EPS_FAST * q_light * D2[0] / L**2
sub_h = 3 * HB * np.pi**2 / (MH * WIDTH**2)
sub_e = 3 * HB * np.pi**2 / (ME * WIDTH**2)

print(f"Input edge {EDGE} eV, Kane energy {KANE} eV")
print(f"Input masses: electron {ME}, hole {MH} (m0)")
print(f"Input permittivity {EPS}, well width {WIDTH} nm")
print(f"Mesh: L = {L:.0f} nm, {len(k)} k points")
print(f"Mesh: k cutoff = {2*np.pi*M/L:.2f} 1/nm")
print(f"1s exciton energy = {E[0]:.4f} eV")
print(f"1s binding energy = {1e3*bind:.1f} meV")
print(f"Dipole |x| at k=0 = {abs(x[np.argmin((k**2).sum(1))]):.4f} nm")
print(f"Coherent |D|^2, 1s = {D2[0]:.4f} nm^2")
print(f"Incoherent sum, 1s = {I1:.5f} nm^2")
print(f"Coherent/incoherent = {D2[0]/I1:.1f}")
print(f"Correct f/area, 1s = {f1:.5f} 1/nm^2")
for j in range(3):
    print(f"Mixed run {j+1} f/area = {strength(E[0], DB2[0, j], L):.6f} 1/nm^2")
print(f"Mixed mean f/area, {NRUN} runs = {strength(E[0], mean1, L):.6f} 1/nm^2")
print(f"Predicted mixed mean = {strength(E[0], I1, L):.6f} 1/nm^2")
print(f"Mixed relative scatter: sampled {std1/mean1:.3f}, law {std_law/I1:.3f}")
print(f"Random signs: mean/incoherent sum = {sign_mean/I1:.3f}")
print(f"Repaired f/area = {strength(E[0], fixed, L):.5f} 1/nm^2")
print(f"Dark exciton: state {dark+1}, energy {E[dark]:.4f} eV")
print(f"Dark |D|^2 correct = {D2[dark]:.1e} nm^2")
print(f"Dark |D|^2 mixed mean = {DB2[dark].mean():.5f} nm^2")
print(f"States brighter (in f) than 1s: correct {np.sum(E*D2 > E[0]*D2[0])}")
print(f"Same count, mixed run 1: {np.sum(E*DB2[:,0] > E[0]*DB2[0,0])}")
print(f"Sum of |D|^2: correct {D2.sum():.5f} nm^2")
print(f"Sum of |D|^2: mixed run 1 {DB2[:,0].sum():.5f} nm^2")
print(f"Centroid: correct {cent:.4f} eV")
print(f"Centroid: mixed {cent_mixed:.4f}, law {cent_law:.4f} eV")
print(f"Energy-weighted sum error = {100*(cent_mixed/cent-1):.2f} %")
print(f"Smooth phase, R = {CELL} nm: f ratio = {moved/D2[0]:.3f}")
for side, res, ff in ((20, small, fs), (40, large, fl)):
    print(f"L={side} nm: f/area correct {ff:.5f} 1/nm^2")
    print(f"L={side} nm: mixed mean {strength(res['E'],res['I'],side):.6f} 1/nm^2")
print(f"Envelope test binding: k {1e3*(EDGE-flat['E']):.2f},"
      f" real space {-1e3*eg[0]:.2f} meV")
print(f"Envelope at zero squared: k {phi0:.4f}, real {real0:.4f} 1/nm^2")
print(f"Degenerate bands, phase-only repair/correct = {phase_fix/(2*single):.3f}")
print(f"Higher cutoff {2*np.pi*23/L:.2f} 1/nm: f changes {100*(fcut/f1-1):.2f} %")
print(f"Permittivity {EPS_FAST}: binding {1e3*(EDGE-fast['E']):.1f} meV")
print(f"Permittivity {EPS_FAST}: f/area {strength(fast['E'],fast['D2'],L):.5f} 1/nm^2")
print(f"Hole mass 0.4: binding {1e3*(EDGE-light['E']):.1f} meV")
print(f"Hole mass 0.4: f/area {strength(light['E'],light['D2'],L):.5f} 1/nm^2")
print(f"Subband spacing: hole {1e3*sub_h:.0f}, electron {1e3*sub_e:.0f} meV")
print(f"Spin-orbit (rough input) / binding = {SPIN_ORBIT/bind:.2f}")
print(f"LO phonon (rough input) / binding = {PHONON/bind:.2f}")
print(f"Long-range exchange scale = {1e3*exchange:.3f} meV")
print(f"Thermal energy at {TEMP:.0f} K = {1e3*sc.k*TEMP/sc.e:.1f} meV")
print(f"Envelope decay length = {decay:.2f} nm")
print(f"Ionizing field scale = {10*bind/decay:.3f} MV/cm")
print("OK")
```

Output:

```
Input edge 3.5 eV, Kane energy 16.0 eV
Input masses: electron 0.2, hole 0.8 (m0)
Input permittivity 9.5, well width 3.0 nm
Mesh: L = 30 nm, 1009 k points
Mesh: k cutoff = 3.77 1/nm
1s exciton energy = 3.4485 eV
1s binding energy = 51.5 meV
Dipole |x| at k=0 = 0.1577 nm
Coherent |D|^2, 1s = 1.2776 nm^2
Incoherent sum, 1s = 0.02418 nm^2
Coherent/incoherent = 52.8
Correct f/area, 1s = 0.12849 1/nm^2
Mixed run 1 f/area = 0.001954 1/nm^2
Mixed run 2 f/area = 0.003013 1/nm^2
Mixed run 3 f/area = 0.000700 1/nm^2
Mixed mean f/area, 2000 runs = 0.002334 1/nm^2
Predicted mixed mean = 0.002432 1/nm^2
Mixed relative scatter: sampled 0.941, law 0.964
Random signs: mean/incoherent sum = 0.996
Repaired f/area = 0.12849 1/nm^2
Dark exciton: state 3, energy 3.4902 eV
Dark |D|^2 correct = 2.4e-26 nm^2
Dark |D|^2 mixed mean = 0.02435 nm^2
States brighter (in f) than 1s: correct 0
Same count, mixed run 1: 239
Sum of |D|^2: correct 10.55434 nm^2
Sum of |D|^2: mixed run 1 10.55434 nm^2
Centroid: correct 4.3162 eV
Centroid: mixed 4.5144, law 4.5143 eV
Energy-weighted sum error = 4.59 %
Smooth phase, R = 0.45 nm: f ratio = 0.934
L=20 nm: f/area correct 0.12505 1/nm^2
L=20 nm: mixed mean 0.005478 1/nm^2
L=40 nm: f/area correct 0.12881 1/nm^2
L=40 nm: mixed mean 0.001368 1/nm^2
Envelope test binding: k 51.87, real space 51.64 meV
Envelope at zero squared: k 0.0667, real 0.0686 1/nm^2
Degenerate bands, phase-only repair/correct = 0.183
Higher cutoff 4.82 1/nm: f changes 1.00 %
Permittivity 5.4: binding 126.9 meV
Permittivity 5.4: f/area 0.23910 1/nm^2
Hole mass 0.4: binding 45.9 meV
Hole mass 0.4: f/area 0.10000 1/nm^2
Subband spacing: hole 157, electron 627 meV
Spin-orbit (rough input) / binding = 0.29
LO phonon (rough input) / binding = 1.75
Long-range exchange scale = 0.193 meV
Thermal energy at 300 K = 25.9 meV
Envelope decay length = 2.15 nm
Ionizing field scale = 0.240 MV/cm
OK
```
